# Branches and stability of a ferroelectric-dielectric stack by pseudo-arclength continuation: a numerical check

```python
"""
Result under test: all equilibria of a two-region ferroelectric in series with
a dielectric lie on one line and one ellipse. Pseudo-arclength continuation
with a branch switch finds them; the Hessian of the total energy classifies them.

Scaled variables: p1,p2 = region polarizations/P0, q = plate charge/P0,
v = voltage/(film thickness*|a|*P0), m=(p1+p2)/2, d=(p1-p2)/2.
beta, delta = scaled background and dielectric capacitances; gamma = wall
coupling/|a|; load = 1/(beta+delta). Energy unit = film thickness*|a|*P0^2.
n_V and n_Q count negative Hessian eigenvalues at fixed voltage and charge.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, trapezoid
from scipy.optimize import brentq

a_abs, b_landau = 1.2e9, 3.0e10          # m/F, m^5/(C^2 F)
film, oxide = 20e-9, 2e-9                # m
eps_background, eps_oxide = 20.0, 9.0
gamma = 0.75
gradient = 1e-9                          # m^3/F
depth = 2e-9                             # m
temperature = 300.0
P0 = np.sqrt(a_abs / b_landau)
beta = const.epsilon_0 * eps_background * a_abs
delta = const.epsilon_0 * eps_oxide * a_abs * film / oxide
load = 1 / (beta + delta)
volt = film * a_abs * P0
charge = P0 * 100                        # uC/cm2
energy_unit = film * a_abs * P0**2       # J/m2
cap_unit = P0 / volt * 100               # uF/cm2


def energy(y):
    p1, p2, q, v = y
    landau = (-(p1**2 + p2**2) / 2 + (p1**4 + p2**4) / 4) / 2
    return (landau + gamma * (p1 - p2)**2 / 8
            + (q - (p1 + p2) / 2)**2 / (2 * beta) + q**2 / (2 * delta) - q * v)


def force(y):
    p1, p2, q, v = y
    field = (q - (p1 + p2) / 2) / beta
    return np.array([(p1**3 - p1 - field) / 2 + gamma * (p1 - p2) / 4,
                     (p2**3 - p2 - field) / 2 - gamma * (p1 - p2) / 4,
                     field + q / delta - v])


def hessian(y):
    p1, p2 = y[:2]
    off = -gamma / 4 + 1 / (4 * beta)
    base = gamma / 4 + 1 / (4 * beta)
    return np.array([[(3*p1**2 - 1)/2 + base, off, -1/(2*beta)],
                     [off, (3*p2**2 - 1)/2 + base, -1/(2*beta)],
                     [-1/(2*beta), -1/(2*beta), 1/beta + 1/delta]])


def jacobian(y):
    return np.column_stack([hessian(y), [0.0, 0.0, -1.0]])


def tangent(y, old):
    t = np.linalg.lstsq(np.vstack([jacobian(y), old]),
                        np.array([0., 0., 0., 1.]), rcond=1e-9)[0]
    return t / np.linalg.norm(t)


def correct(anchor, t, step):
    y = anchor + step * t
    for _ in range(60):
        r = np.append(force(y), t @ (y - anchor) - step)
        if np.linalg.norm(r) < 1e-13:
            return y
        y = y - np.linalg.lstsq(np.vstack([jacobian(y), t]), r, rcond=1e-9)[0]
    raise RuntimeError("corrector did not converge")


def monitors(y, t):
    # voltage turning, branch crossing, ferroelectric-voltage turning
    return np.array([t[3], np.linalg.det(np.vstack([jacobian(y), t])),
                     t[2] - (t[0] + t[1]) / 2])


def trace(y, t, step, finished, known=()):
    points, tangents, events = [y], [t], []
    for count in range(5000):
        y_new = correct(y, t, step)
        t_new = tangent(y_new, t)
        near_known = any(min(np.linalg.norm(y - z), np.linalg.norm(y_new - z))
                         < 1.05 * step for z in known)
        if not near_known:
            before, after = monitors(y, t), monitors(y_new, t_new)
            for k, name in enumerate(("fold", "branch", "nc_end")):
                if before[k] * after[k] < 0:
                    def value(s):
                        z = correct(y, t, s)
                        return monitors(z, tangent(z, t))[k]
                    s = brentq(value, 0, step, xtol=1e-13)
                    z = correct(y, t, s)
                    events.append((name, z, tangent(z, t)))
        y, t = y_new, t_new
        points.append(y)
        tangents.append(t)
        if finished(y, count):
            return points, tangents, events
    raise RuntimeError("branch did not finish")


def settle(y):
    y = np.array(y, float)
    for _ in range(40):
        change = np.linalg.solve(hessian(y), force(y))
        y[:3] -= change
        if np.linalg.norm(change) < 1e-13:
            break
    assert np.linalg.norm(force(y)) < 1e-11
    return y


def negatives(matrix):
    return int(np.sum(np.linalg.eigvalsh(matrix) < 0))


def mean_diff(y):
    return (y[0] + y[1]) / 2, (y[0] - y[1]) / 2


# Derivatives against finite differences of the energy and of its gradient.
probe = np.array([0.37, -0.21, 0.13, 0.08])
h = 1e-5
basis = np.eye(4)
fd_force = [(energy(probe + h*e) - energy(probe - h*e))/(2*h) for e in basis[:3]]
fd_hess = np.array([(force(probe + h*e) - force(probe - h*e))/(2*h)
                    for e in basis[:3]]).T
assert np.allclose(fd_force, force(probe), atol=1e-8)
assert np.allclose(fd_hess, hessian(probe), atol=1e-8)

# Trace the uniform branch, then switch at its first crossing.
step = 0.01
start = settle([-1, -1, -1, -1])
line, line_t, line_events = trace(start, tangent(start, np.array([0., 0., 0., 1.])),
                                step, lambda y, n: y[3] > 1)
branches = [(y, t) for name, y, t in line_events if name == "branch"]
line_folds = [(y, t) for name, y, t in line_events if name == "fold"]
nc_ends = [y for name, y, t in line_events if name == "nc_end"]
assert len(branches) == len(line_folds) == len(nc_ends) == 2
branch_y, branch_t = branches[0]
null = np.linalg.svd(jacobian(branch_y))[2][2:]
coefficient = null @ branch_t
switch = null.T @ np.array([-coefficient[1], coefficient[0]])
switch /= np.linalg.norm(switch)
assert abs(abs(switch @ np.array([1, -1, 0, 0])) / np.sqrt(2) - 1) < 1e-7
first = correct(branch_y, switch, step)
loop, loop_t, loop_events = trace(
    first, tangent(first, switch), step,
    lambda y, n: n > 10 and np.linalg.norm(y - branch_y) < step,
    known=[b[0] for b in branches])
loop_folds = [y for name, y, t in loop_events if name == "fold"]
assert len(loop_folds) == 4
assert min(np.linalg.norm(y - branches[1][0]) for y in loop) < step
for y in loop:
    m, d = mean_diff(y)
    assert abs(3*m*m + d*d - (1 - gamma)) < 1e-7
assert max(abs(y[0] - y[1]) for y in line) < 1e-8

# Located events against the closed-form positions.
m_branch = np.sqrt((1 - gamma) / 3)
m_line_fold = np.sqrt((1 - load) / 3)
m_loop_fold = np.sqrt((2 - 3*gamma + load) / 24)
for states, expected in (([b[0] for b in branches], m_branch),
                         ([f[0] for f in line_folds], m_line_fold),
                         (loop_folds, m_loop_fold)):
    assert all(abs(abs(mean_diff(y)[0]) - expected) < 1e-7 for y in states)
fold_y, fold_t = line_folds[0]
sv_plain = np.linalg.svd(hessian(fold_y), compute_uv=False)[-1]
sv_border = np.linalg.svd(np.vstack([jacobian(fold_y), fold_t]),
                          compute_uv=False)[-1]
assert sv_plain < 1e-7 and sv_border > 1e-3

# Index rule, closed-form index changes, and an unstable positive slope.
positive_unstable = 0
for family, points, tangents in (("line", line, line_t), ("loop", loop, loop_t)):
    for y, t in zip(points, tangents):
        H = hessian(y)
        if min(abs(np.linalg.eigvalsh(H))) < 1e-6 or abs(t[3]) < 1e-8:
            continue
        nv, nq = negatives(H), negatives(H[:2, :2])
        slope = t[2] / t[3]
        assert nv == nq + int(slope < 0)
        m = abs(mean_diff(y)[0])
        if family == "line":
            assert nv == int(m < m_line_fold) + int(m < m_branch)
            positive_unstable += int(slope > 0 and nv > 0)
        else:
            assert nq == 0 and nv == int(m > m_loop_fold)
assert positive_unstable > 0


def crossings(v):
    found = []
    for path in (line, [branch_y] + loop + [branch_y]):
        for left, right in zip(path[:-1], path[1:]):
            if (left[3] < v) != (right[3] < v):
                w = (v - left[3]) / (right[3] - left[3])
                guess = left + w * (right - left)
                guess[3] = v
                found.append(settle(guess))
    return found


def polynomial_equilibria(v):
    # The first cubic is linear in p2; substitution leaves degree nine in p1.
    c = (gamma - load) / 2
    cubic = np.poly1d([1, 0, -1 + (gamma + load)/2, -load*delta*v])
    second = cubic / c
    equation = (second*second*second + (-1 + (gamma + load)/2)*second
                - load*delta*v - c*np.poly1d([1, 0]))
    result = []
    for root in equation.roots:
        if abs(root.imag) < 1e-7:
            p1 = root.real
            p2 = second(p1)
            m = (p1 + p2) / 2
            result.append(np.array([p1, p2, m + beta*load*(delta*v - m), v]))
    return result


counts = []
for v in (0.0, 0.01, 0.024, 0.05, 0.07, 0.1, 0.5):
    traced, exact = crossings(v), polynomial_equilibria(v)
    assert len(traced) == len(exact)
    for y in exact:
        assert min(np.linalg.norm(y - z) for z in traced) < 1e-6
    assert sum((-1)**negatives(hessian(y)) for y in traced) == 1
    counts.append((v * volt, len(traced)))

# Gradient flow tests the labels and the connections made by saddles.
states = crossings(0.0)
minima = [y for y in states if negatives(hessian(y)) == 0]


def flow(y):
    run = solve_ivp(lambda time, x: -force(np.append(x, 0.0)), (0, 2000), y[:3],
                    method="LSODA", rtol=1e-8, atol=1e-10)
    assert run.success
    return run.y[:, -1]


for y in states:
    values, vectors = np.linalg.eigh(hessian(y))
    ends = []
    for sign in (-1, 1):
        kick = sign * 1e-3 * (vectors[:, 0] + 0.2 * vectors[:, 1])
        ends.append(flow(y[:3] + kick))
    distances = [np.linalg.norm(end - y[:3]) for end in ends]
    if values[0] > 0:
        assert max(distances) < 1e-5
    else:
        assert min(distances) > 0.05
    if negatives(hessian(y)) == 1:
        kinds = []
        for end in ends:
            target = min(minima, key=lambda z: np.linalg.norm(z[:3] - end))
            assert np.linalg.norm(target[:3] - end) < 1e-5
            kinds.append(abs(mean_diff(target)[1]) > 0.1)
        assert sorted(kinds) == [False, True]

representatives = [y for y in states if min(mean_diff(y)) > -1e-8]
representatives.sort(key=energy)
domain = next(y for y in minima if mean_diff(y)[1] > 0.1)
uniform = next(y for y in minima if mean_diff(y)[0] > 0.1)
saddle = next(y for y in representatives if negatives(hessian(y)) == 1)

# Capacitances from neighbouring equilibria, compared with determinants.
dv = 1e-4
lower = settle([*domain[:3], -dv])
upper = settle([*domain[:3], dv])
total_cap = (upper[2] - lower[2]) / (2 * dv)
vf_change = ((upper[3] - upper[2]/delta) - (lower[3] - lower[2]/delta))
ferro_cap = (upper[2] - lower[2]) / vf_change
H = hessian(domain)
assert abs(total_cap - np.linalg.det(H[:2, :2]) / np.linalg.det(H)) < 1e-5
assert abs(ferro_cap - (beta + 1/(2 - 3*gamma))) < 1e-3
assert ferro_cap < 0 < total_cap

# Continuous lateral profile: free edges, zero mean, same gradient stiffness.
kappa = gradient / a_abs
width = np.pi * np.sqrt(kappa / gamma)


def strip(length, wide):
    n = 200
    x = (np.arange(n) + 0.5) * length / n
    stiffness = 2*np.eye(n) - np.eye(n, k=1) - np.eye(n, k=-1)
    stiffness[0, 0] = stiffness[-1, -1] = 1
    stiffness *= kappa * (n / length)**2
    if wide:
        p = np.tanh((x - length/2) / np.sqrt(2*kappa))
    else:
        p = -np.sqrt(4*(1 - gamma)/3) * np.cos(np.pi*x/length)
    for _ in range(40):
        residual = stiffness @ p - p + p**3
        if max(abs(residual)) < 1e-11:
            break
        p -= np.linalg.solve(stiffness + np.diag(3*p*p - 1), residual)
    assert max(abs(stiffness @ p - p + p**3)) < 1e-9
    assert max(abs(p)) > 0.2 and abs(np.mean(p)) < 1e-5
    curvature = stiffness + np.diag(3*p*p - 1)
    slope = 1 / np.mean(np.linalg.solve(curvature, np.ones(n)))
    lowest = np.linalg.eigvalsh(curvature + load*np.ones((n, n))/n)[0]
    return slope, lowest


narrow_slope, narrow_lowest = strip(width, False)
wide_slope, wide_lowest = strip(10e-9, True)
assert narrow_slope < 0 < narrow_lowest
assert abs(wide_slope) < 0.01

# Two cells on one island, with no wall coupling between the cells:
# opposite mean changes avoid the dielectric penalty.
p_shared = np.array([domain[0], domain[1], domain[0], domain[1]])
shared = np.diag(3*p_shared**2 - 1) + load*np.ones((4, 4))/4
shared += gamma/2 * np.kron(np.eye(2), np.array([[1, -1], [-1, 1]]))
shared_lowest = np.linalg.eigvalsh(shared)[0]
assert shared_lowest < 0

# WKB estimate of the initial tunnelling through the oxide in the uniform
# zero-voltage state; parallel momentum is not conserved at the barrier.
# Charge/current is only a time scale: leakage first raises the oxide charge.
barrier, mass_ratio = 3.0, 0.3
oxide_drop = uniform[2] / delta * volt
x = np.linspace(0, oxide, 1001)


def action(electron_energy):
    height = np.maximum(barrier - oxide_drop*x/oxide - electron_energy, 0)
    wave = np.sqrt(2*mass_ratio*const.m_e*height*const.e) / const.hbar
    return 2 * trapezoid(wave, x)


closed_action = (4*np.sqrt(2*mass_ratio*const.m_e*const.e)*oxide
                 / (3*const.hbar*oxide_drop)
                 * (barrier**1.5 - max(barrier - oxide_drop, 0)**1.5))
assert abs(action(0) / closed_action - 1) < 1e-5
electron_energies = np.linspace(-5, barrier, 2001)
kt_ev = const.k * temperature / const.e
supply = kt_ev * (np.logaddexp(0, -electron_energies/kt_ev)
                  - np.logaddexp(0, -(electron_energies + oxide_drop)/kt_ev))
transmission = np.exp([-action(e) for e in electron_energies])
current = (const.e*const.m_e/(2*np.pi**2*const.hbar**3) * const.e**2
           * trapezoid(transmission*supply, electron_energies))
discharge = uniform[2]*P0 / current
thermal = energy_unit * width * depth / (const.k * temperature)


def oxide_field(y):
    return abs(y[2])*P0/(const.epsilon_0*eps_oxide)/1e8


print(f"Landau |a| = {a_abs:.2e} m/F; b = {b_landau:.2e} m^5/(C^2 F)")
print(f"Thickness: film {film*1e9:.1f} nm, oxide {oxide*1e9:.1f} nm")
print(f"Relative permittivity: background {eps_background:.1f}, oxide {eps_oxide:.1f}")
print(f"P0 = {charge:.2f} uC/cm2; voltage unit = {volt:.3f} V")
print(f"Uniform-film Landau coercive field = {2*a_abs*P0/(3*np.sqrt(3))/1e8:.3f} MV/cm")
print(f"Scaled beta, delta, gamma, load = {beta:.4f}, {delta:.4f}, {gamma:.4f}, {load:.4f}")
print(f"Energy unit = {energy_unit*1e3:.1f} mJ/m2")
print(f"Continuation step = {step:.3f}; points on line, loop = {len(line)}, {len(loop)}")
for label, y in (("Pitchfork", branches[1][0]), ("Line fold", line_folds[1][0]),
                 ("Ellipse fold", max(loop_folds, key=lambda z: z[2])),
                 ("Uniform NC end", max(nc_ends, key=lambda z: z[2]))):
    # Select the representative with positive charge.
    if y[2] < 0:
        y = np.array([-y[0], -y[1], -y[2], -y[3]])
    print(f"{label}: m={mean_diff(y)[0]*charge:.3f}, Q={y[2]*charge:.3f} uC/cm2, "
          f"V={y[3]*volt:.4f} V")
    print(f"  oxide field = {oxide_field(y):.2f} MV/cm")
print(f"At line fold: smallest singular value H={sv_plain:.1e}, bordered={sv_border:.4f}")
print("Equilibrium count at voltage (V): " + ", ".join(f"{v:.3f}:{n}" for v, n in counts))
print("Zero-voltage representatives, m>=0 and d>=0:")
for y in representatives:
    m, d = mean_diff(y)
    H = hessian(y)
    multiplicity = (2 if abs(m) > 1e-7 else 1)*(2 if abs(d) > 1e-7 else 1)
    print(f" m={abs(m)*charge:.3f}, d={abs(d)*charge:.3f}, Q={abs(y[2])*charge:.3f} uC/cm2")
    print(f"  G={energy(y)*energy_unit*1e3:.3f} mJ/m2; n_V={negatives(H)}, "
          f"n_Q={negatives(H[:2,:2])}; copies={multiplicity}")
print(f"Domain state ferroelectric capacitance = {ferro_cap*cap_unit:.3f} uF/cm2")
print(f"Oxide capacitance = {delta*cap_unit:.3f} uF/cm2")
print(f"Domain state total capacitance = {total_cap*cap_unit:.3f} uF/cm2")
print(f"Total/oxide capacitance ratio = {total_cap/delta:.3f}")
print(f"Gradient coefficient = {gradient:.1e} m^3/F; matched width = {width*1e9:.3f} nm")
print(f"Film thickness/cell width = {film/width:.2f}")
print(f"Two-region dE/dm at Q=0 = {2-3*gamma:.3f} |a|")
print(f"Continuous narrow strip dE/dm = {narrow_slope:.4f} |a|")
print(f"Narrow strip lowest loaded curvature = {narrow_lowest:.4f} |a|")
print(f"Continuous 10 nm strip dE/dm = {wide_slope:.2e} |a|")
print(f"Two mutually uncoupled cells on shared island: lowest curvature = {shared_lowest:.4f} |a|")
print(f"Uniform V=0 state: oxide field={oxide_field(uniform):.2f} MV/cm, drop={oxide_drop:.3f} V")
print(f"Tunnel barrier = {barrier:.1f} eV; mass = {mass_ratio:.2f} electron masses")
print(f"Initial tunnel current (WKB estimate) = {current*1e-4:.2e} A/cm2; initial charge/current = {discharge:.2e} s")
print(f"Temperature = {temperature:.0f} K; cell depth = {depth*1e9:.1f} nm")
print(f"Barrier from domain state = {(energy(saddle)-energy(domain))*thermal:.2f} kT")
print(f"Barrier from uniform state = {(energy(saddle)-energy(uniform))*thermal:.2f} kT")
print("OK")
```

Printed output:

```
Landau |a| = 1.20e+09 m/F; b = 3.00e+10 m^5/(C^2 F)
Thickness: film 20.0 nm, oxide 2.0 nm
Relative permittivity: background 20.0, oxide 9.0
P0 = 20.00 uC/cm2; voltage unit = 4.800 V
Uniform-film Landau coercive field = 0.924 MV/cm
Scaled beta, delta, gamma, load = 0.2125, 0.9563, 0.7500, 0.8556
Energy unit = 960.0 mJ/m2
Continuation step = 0.010; points on line, loop = 431, 384
Pitchfork: m=5.774, Q=4.649 uC/cm2, V=-0.1034 V
  oxide field = 5.83 MV/cm
Line fold: m=4.388, Q=3.500 uC/cm2, V=-0.1239 V
  oxide field = 4.39 MV/cm
Ellipse fold: m=3.177, Q=2.872 uC/cm2, V=0.3763 V
  oxide field = 3.60 MV/cm
Uniform NC end: m=11.547, Q=9.911 uC/cm2, V=0.6400 V
  oxide field = 12.44 MV/cm
At line fold: smallest singular value H=2.6e-16, bordered=0.0528
Equilibrium count at voltage (V): 0.000:9, 0.048:9, 0.115:7, 0.240:5, 0.336:5, 0.480:1, 2.400:1
Zero-voltage representatives, m>=0 and d>=0:
 m=0.000, d=10.000, Q=0.000 uC/cm2
  G=-15.000 mJ/m2; n_V=0, n_Q=0; copies=2
 m=7.600, d=0.000, Q=6.218 uC/cm2
  G=-5.003 mJ/m2; n_V=0, n_Q=0; copies=2
 m=5.503, d=3.026, Q=4.502 uC/cm2
  G=-3.997 mJ/m2; n_V=1, n_Q=0; copies=4
 m=0.000, d=0.000, Q=0.000 uC/cm2
  G=-0.000 mJ/m2; n_V=2, n_Q=1; copies=1
Domain state ferroelectric capacitance = -15.781 uF/cm2
Oxide capacitance = 3.984 uF/cm2
Domain state total capacitance = 5.330 uF/cm2
Total/oxide capacitance ratio = 1.338
Gradient coefficient = 1.0e-09 m^3/F; matched width = 3.312 nm
Film thickness/cell width = 6.04
Two-region dE/dm at Q=0 = -0.250 |a|
Continuous narrow strip dE/dm = -0.5420 |a|
Narrow strip lowest loaded curvature = 0.3068 |a|
Continuous 10 nm strip dE/dm = -4.65e-05 |a|
Two mutually uncoupled cells on shared island: lowest curvature = -0.2500 |a|
Uniform V=0 state: oxide field=7.80 MV/cm, drop=1.561 V
Tunnel barrier = 3.0 eV; mass = 0.30 electron masses
Initial tunnel current (WKB estimate) = 7.93e+01 A/cm2; initial charge/current = 7.84e-08 s
Temperature = 300 K; cell depth = 2.0 nm
Barrier from domain state = 17.59 kT
Barrier from uniform state = 1.61 kT
OK
```
